\section*{Finite-size error of the elastic dipole tensor in a clamped supercell}

\section{The form of the error}

A point defect pushes or pulls on the crystal around it. At long range its action is fixed by the elastic dipole tensor $P$, an energy. Let an isolated neutral defect have, in an external strain $e$, the energy $-P_0\!:\!e-\tfrac12\,e\!:\!\alpha\!:\!e$. Its dipole is minus the derivative with respect to $e$,
\begin{equation}
P=P_0+\alpha e .
\label{eq:response}
\end{equation}
The polarizability $\alpha$ is also an energy, and it includes all relaxation of the defect and its surroundings. Positive $\alpha$ means that the defect softens the crystal.

In a supercell calculation the defect is repeated periodically, one per volume $V$, and the cell keeps the shape of the perfect crystal. The defect then feels a strain $e_{\rm img}$ due to its images and to the clamping. In a linear elastic host this strain is proportional to $P$. A continuum with a point defect offers two further quantities, the stiffness $C$ (energy per volume) and $V$. The dimensionless combination linear in $P$ is $P/(CV)$, so
\begin{equation}
e_{\rm img}=\frac{1}{V}\,S P,\qquad S\sim C^{-1},
\end{equation}
where $S$ can depend on the shape of the cell and its orientation in the crystal, but not on its size. Equation (\ref{eq:response}) then gives an error $\alpha SP_0/V$ to leading order.

Symmetry limits $S$. For a cubic cell with edges along the cubic axes of the crystal, the action of $S$ on diagonal tensors has two independent numbers:
\begin{equation}
S I=(S_{11}+2S_{12})\,I,\qquad S Q=(S_{11}-S_{12})\,Q,
\label{eq:channels}
\end{equation}
with $I={\rm diag}(1,1,1)$ and $Q={\rm diag}(1,1,-2)$. What remains is to find $S$, the response to all orders in $\alpha S/V$, and the next power of the cell length $L$.

Symmetric tensors are written below as six-vectors $(xx,yy,zz,\sqrt2\,yz,\sqrt2\,xz,\sqrt2\,xy)$, so that a double contraction is an ordinary scalar product. Tensile stress is positive.

\section{First derivation: the image strain in a continuum}

\subsection{What the cell stress measures}

A dipole $P$ at the origin adds $-P\,\delta(\mathbf r)$ to the stress of the host:
\begin{equation}
\sigma(\mathbf r)=C\varepsilon(\mathbf r)-P\,\delta(\mathbf r).
\end{equation}
The average over the cell is $\langle\sigma\rangle=C\bar\varepsilon-P/V$, where $\bar\varepsilon$ is the mean strain. In the clamped cell $\bar\varepsilon=0$, and
\begin{equation}
P_V\equiv-V\langle\sigma\rangle=P .
\label{eq:extract}
\end{equation}
Any residual stress of the perfect host must first be subtracted. This does not undo a real strain $e_0$ left by a wrong lattice constant: the dipole then keeps an error of about $\alpha e_0$, which does not shrink as the cell grows. The extracted tensor is the dipole that the defect has in this cell, induced part included. If $\alpha=0$, it equals $P_0$ for every $V$: images alone cause no error in a linear host. Relaxed spring crystals with $\alpha=0$ confirm this, with a largest deviation of $4\times10^{-14}$ in spring units.

\subsection{The strain of the periodic array}

Write $\varepsilon(\mathbf r)=V^{-1}\sum_{\mathbf k\ne0}\varepsilon_{\mathbf k}e^{i\mathbf k\cdot\mathbf r}$; the term $\mathbf k=0$ is absent because the cell is clamped. Let $\mathbf n=\mathbf k/|\mathbf k|$, and let the $6\times3$ matrix $E(\mathbf n)$ turn a vector $\mathbf a$ into the symmetric part of $\mathbf n\mathbf a$. A displacement amplitude $\mathbf u_{\mathbf k}$ gives $\varepsilon_{\mathbf k}=E\mathbf a$ with $\mathbf a=i|\mathbf k|\mathbf u_{\mathbf k}$. The transpose $E^T$ turns a stress into the traction $\sigma\mathbf n$, so equilibrium reads
\begin{equation}
E^T(CE\mathbf a-P)=0
\quad\Rightarrow\quad
\mathbf a=(E^TCE)^{-1}E^TP .
\end{equation}
Hence
\begin{equation}
\varepsilon_{\mathbf k}=\Gamma(\mathbf n)P,\qquad
\Gamma=E(E^TCE)^{-1}E^T .
\label{eq:gamma}
\end{equation}
$\Gamma$ depends on the direction of $\mathbf k$ but not on its length.

\subsection{Removing the defect's own field}

Since $\alpha$ already describes an isolated defect with its own field, the strain to insert in (\ref{eq:response}) is the periodic field minus the isolated one. Each diverges at the origin, but their difference is smooth there. Both may therefore be smoothed with the same radial window $W(k)$, $W(0)=1$, whose width in real space is finally sent to zero:
\begin{equation}
S=\lim\Big[\sum_{\mathbf k\ne0}\Gamma W
-V\!\int\!\frac{d^3k}{(2\pi)^3}\,\Gamma W\Big].
\end{equation}
Because $W$ is radial, the integral equals $\langle\Gamma\rangle V\int W\,d^3k/(2\pi)^3$, where $\langle\Gamma\rangle$ is the average over directions. Poisson summation gives $V\int W\,d^3k/(2\pi)^3=\sum_{\mathbf k}W$, up to terms that vanish with the real-space width. This last sum includes $\mathbf k=0$, which contributes 1. Therefore
\begin{equation}
S=-\langle\Gamma\rangle+\lim\sum_{\mathbf k\neq0}
\big[\Gamma(\mathbf n)-\langle\Gamma\rangle\big]W(k).
\label{eq:S}
\end{equation}
Scaling all $\mathbf k$ by $1/L$ leaves the limit unchanged, as the dimensional argument required. The term $-\langle\Gamma\rangle$ comes from the missing uniform strain, and the sum carries the shape of the array.

\subsection{Self-consistency}

The images carry the same dipole $P_V$ as the defect itself, so $P_V=P_0+\alpha SP_V/V$. Solving for $P_V$,
\begin{equation}
P_V=\Big(1-\frac{\alpha S}{V}\Big)^{-1}P_0
=P_0+\frac{\alpha SP_0}{V}+O(V^{-2}).
\label{eq:result}
\end{equation}

\subsection{A closed case}

For an isotropic host and $P=pI$, the traction is $E^TP=p\mathbf n$. The matrix $E^TCE$ has $\mathbf n$ as an eigenvector with eigenvalue $M=C_{11}$, the longitudinal modulus, so $\Gamma P=p\,\mathbf n\mathbf n/M$. Its directional average is $pI/(3M)$. In a cubic cell the sum of $\mathbf n\mathbf n-I/3$ over equivalent wavevectors vanishes. What is left of (\ref{eq:S}) is
\begin{equation}
e_{\rm img}=-\frac{p}{3MV}\,I .
\end{equation}
With $\alpha I=\alpha_hI$ and $\alpha_h=\alpha_{11}+2\alpha_{12}$,
\begin{equation}
p_V=\frac{p_0}{1+\alpha_h/(3MV)} .
\end{equation}
A defect that pushes outward is thus held in compression by the clamped cell. If it softens the host ($\alpha_h>0$), its dipole is underestimated in magnitude; if it stiffens the host, the dipole is overestimated, as long as the denominator stays positive.

\section{Second derivation: a defect in a harmonic lattice}

The second route starts from atoms and does not postulate $\alpha$. Let the host be a harmonic crystal with one atom per primitive cell and short-ranged forces. The defect alters a finite set of bonds with elongations collected in a vector $s$, and adds to the energy
\begin{equation}
E_{\rm d}=\tfrac12 s^T\kappa s-f^Ts .
\end{equation}
Here $\kappa$ is the change of bond stiffness and $f$ the built-in bond forces. A uniform strain $\varepsilon$ stretches these bonds by $A\varepsilon$, which defines the matrix $A$.

The defect acts on the perfect host through the bond forces $t=-\partial E_{\rm d}/\partial s=f-\kappa s$. Let $g_V$ be the elongation per unit bond force in the perfect periodic host. In the clamped cell $s=g_Vt$, so
\begin{equation}
(1+\kappa g_V)\,t=f .
\label{eq:t}
\end{equation}
The extracted dipole is minus the derivative of the relaxed energy with respect to the mean strain. Relaxation does not contribute to this first derivative. Nor do the host bonds at zero mean strain: for each type of host bond, the differences of end displacements summed over the periodic cell cancel, since each site enters once with each sign. Hence $P_V=A^Tt$.

For the isolated defect, replace $g_V$ by its infinite-crystal value $g$ and allow an external strain $e$, so that $s=Ae+gt$. Then $(1+\kappa g)t=f-\kappa Ae$. With $D=(1+\kappa g)^{-1}$,
\begin{equation}
P=A^TDf-A^TD\kappa A\,e .
\end{equation}
Comparison with (\ref{eq:response}) identifies
\begin{equation}
P_0=A^TDf,\qquad \alpha=-A^TD\kappa A .
\label{eq:alpha}
\end{equation}
The factor $D$ is the relaxation that dresses the bare stiffness change.

The cell size enters through $g_V-g$. Both are built from one function $h(\mathbf k)$: $g_V$ is $1/N$ times its sum over the $N$ allowed wavevectors with $\mathbf k=0$ left out, and $g$ its average over the whole Brillouin zone. For a smooth periodic function the two averages agree faster than any power of $1/L$, so a power-law difference comes from the singular point $\mathbf k=0$. There, with $\Omega$ the volume of a primitive cell,
\begin{equation}
h(\mathbf k)=\Omega^{-1}A\,\Gamma(\mathbf n)A^T+h_1+h_2+\dots ,
\end{equation}
where $h_m$ is homogeneous of degree $m$ in $\mathbf k$. The first term gives $ASA^T/(N\Omega)=ASA^T/V$, by the same sum minus integral as before. Since the allowed $\mathbf k$ scale as $1/L$, $h_m$ contributes at order $L^{-3-m}$. The expansion is in powers of $i\mathbf k$ with real coefficients, so $h_1$ is odd and cancels between $\mathbf k$ and $-\mathbf k$. Thus
\begin{equation}
g_V=g+\frac{1}{V}ASA^T+O(L^{-5}).
\label{eq:g}
\end{equation}

Insert (\ref{eq:g}) in (\ref{eq:t}), use $A^Tt=P_V$, and multiply by $D$:
\begin{equation}
t=Df-\frac1V D\kappa A\,SP_V+O(L^{-5}).
\end{equation}
Multiplication by $A^T$ and (\ref{eq:alpha}) give
\begin{equation}
P_V=P_0+\frac1V\alpha SP_V+O(L^{-5}),
\end{equation}
which is (\ref{eq:result}) again, now with the order of its remainder.

\subsection{Numbers from a spring crystal}

A simple cubic crystal with first- and second-neighbour springs 1.0 and 0.6 tests the result. Six bonds at the defect are softened by 0.6 and carry outward forces 1.0, 1.0 and 1.6 along $x$, $y$ and $z$. The infinite-lattice formulas (\ref{eq:alpha}) give $P_0=(2.2277,2.2277,3.6997)$, $\alpha_{11}=1.434$ and $\alpha_{12}=-0.038$; the continuum sum (\ref{eq:S}) gives $S_{11}=-0.726$ and $S_{12}=0.258$. The predicted $V(P_V-P_0)$ is $-0.063$ for $xx$ and $-2.197$ for $zz$. Direct relaxation at $L=16$ lattice spacings gives $-0.090$ and $-2.223$. Between $L=8$ and 16 the norm of the error falls as $L^{-3.07}$, and what (\ref{eq:result}) leaves unexplained falls as $L^{-5.2}$.

The $xx$ coefficient is small because of a cancellation. Split $P_0=pI+qQ$, with $p=2.718$ and $q=-0.491$. By (\ref{eq:channels}), and the same rule for $\alpha$, the two parts contribute
\begin{align}
(\alpha_{11}+2\alpha_{12})(S_{11}+2S_{12})\,p&=-0.774,\\
(\alpha_{11}-\alpha_{12})(S_{11}-S_{12})\,q&=+0.711 .
\end{align}
They add to $-0.063$ for $xx$, while $zz$ receives $-0.774-2(0.711)=-2.196$. In the $L=4$ cell the scaled $xx$ error is $-0.687$, eleven times its limit. The norm of the scaled error in that cell is only 1.4 times its limit. A single component can therefore hide the $1/V$ law in small cells much more than the tensor as a whole does.

\section{What each derivation assumes}

The continuum route takes $\alpha$ as given. It therefore allows strong nonlinearity in the core of the defect, provided that $\alpha$ is the response to a small external strain. It treats the defect as a point and does not by itself supply the remainder. The lattice route, as written, requires a harmonic crystal with one atom per primitive cell and a quadratic defect energy; in return it yields $\alpha$ and the $L^{-5}$ order. Both need $\alpha SP_0\ne0$ for a $1/V$ error to exist, a fixed cell shape for the sizes to be comparable, and a neutral defect whose electronic states do not overlap with their images. The defect must also have no electric dipole moment, since the electrostatic interaction of such moments adds a $1/V$ term of its own. Both also need a linear host away from the defect, and this condition affects the leading order itself.

To see this, take $\alpha=0$ and add a cubic term $\tfrac16C^{(3)}\varepsilon\varepsilon\varepsilon$ to the host's energy density. To first order in $C^{(3)}$ the energy shift is the integral of this term over the unperturbed strain. A change of mean strain shifts that strain uniformly, so the dipole changes by
\begin{equation}
\delta P=-\tfrac12\int C^{(3)}\varepsilon\varepsilon\,d^3r .
\end{equation}
By Parseval's theorem the integral of $\varepsilon\varepsilon$ over the cell is $V^{-1}\sum_{\mathbf k\neq0}(\Gamma P)(\Gamma P)$. Its difference from the isolated value is again a sum minus an integral of a function of direction, hence proportional to $1/V$. For the scalar square it is $P\cdot S_2P/V$, where $S_2$ is (\ref{eq:S}) with $\Gamma$ replaced by $\Gamma^2$. In the spring crystal, the corresponding coefficient for squared nearest-neighbour elongations is 1.011 from the formula. A fit to relaxed cells with $L=12$, 16, 20 and 24 that includes $L^{-5}$ and $L^{-7}$ terms gives 1.014. These higher terms matter: the plain slope between two cells is still 1.34 for $L=12$ and 16, and 1.13 for $L=20$ and 24.

So a $1/V$ error is not in itself evidence of polarizability. In a linear host, and under the other conditions above, the whole coefficient is $\alpha SP_0$.

\section{A silicon-like example}

Take a model crystal with the diamond structure and constants of the size found in silicon. The chosen inputs are $C_{11}=166$, $C_{12}=64$ and $C_{44}=80$~GPa, and cubic cells are built from a lattice constant set to 0.543~nm. The defect is a model of a vacancy-like centre that pulls inward: $P_0={\rm diag}(-6,-6,-3)$~eV, $\alpha_{11}=60$~eV and $\alpha_{12}=30$~eV. Equation (\ref{eq:S}) gives $S_{11}=-8.94\times10^{-4}$ and $S_{12}=3.36\times10^{-4}$~nm$^3$/eV.

Here $p=-5$~eV and $q=-1$~eV. The two parts of $\alpha SP_0$ are
\begin{align}
120\times(-2.2242\times10^{-4})\times(-5)&=0.1335,\\
30\times(-1.230\times10^{-3})\times(-1)&=0.0369,
\end{align}
in eV\,nm$^3$. The $xx$ slope is their sum, 0.170~eV\,nm$^3$ (42.2~Hartree\,bohr$^3$). The $zz$ slope is $0.1335-2(0.0369)=0.060$~eV\,nm$^3$ (14.8~Hartree\,bohr$^3$). The isotropic estimate $-1/(3C_{11})$ for $S_{11}+2S_{12}$ would be $-3.22\times10^{-4}$ instead of $-2.22\times10^{-4}$~nm$^3$/eV, too large in magnitude by 45\%.

For 64 atoms, $V=1.281$~nm$^3$, and the leading $xx$ error is $0.170/1.281=0.133$~eV. The full inverse in (\ref{eq:result}) gives 0.130~eV, about 2\% of $|P_{0,xx}|$. The difference between the two values is well below the $L^{-5}$ remainder estimated at the end of this section, so it should not be read as a gain in accuracy. The error falls to 0.039~eV for 216 atoms and 0.009~eV for 1000.

The stress that carries this error is $-(P_V-P_0)/V$ and falls as $V^{-2}$: 16~MPa in magnitude for 64 atoms, but 0.07~MPa for 1000. Conversely, a stress inaccuracy of 1~MPa in the 1000-atom cell ($V=20.0$~nm$^3$) shifts the dipole by 0.12~eV, far more than the finite-size error there. A larger cell improves the dipole only if the stress is converged accordingly. The lattice constant matters too: if it is wrong by 0.1\%, each diagonal component shifts by about $120\times10^{-3}=0.12$~eV in magnitude, whatever the cell size.

\subsection{Two corrections}

If a mean strain $\bar\varepsilon$ is imposed, the defect feels $\bar\varepsilon+SP_V/V$. With $X=\alpha S/V$, the strain response of its dipole in the cell, after the host stress $C\bar\varepsilon$ is subtracted, is $\alpha_V=(1-X)^{-1}\alpha$. Then $1+\alpha_VS/V=(1-X)^{-1}[(1-X)+X]=(1-X)^{-1}$, and
\begin{equation}
P_0=\Big(1+\frac{\alpha_VS}{V}\Big)^{-1}P_V .
\end{equation}
In a linear host, one cell, strained a few times, thus suffices for the correction once $S$ has been computed from the host's elastic constants. Alternatively, two cells of the same shape and orientation eliminate a term $c/V$:
\begin{equation}
P_0\simeq\frac{V_2P_{V_2}-V_1P_{V_1}}{V_2-V_1}.
\end{equation}
In the spring crystal the error norm at $L=8$ is $4.6\times10^{-3}$. The one-cell correction reduces it to $4.3\times10^{-4}$, and extrapolation from $L=6$ and 8 to $7.5\times10^{-4}$.

\subsection{How far this carries over to silicon}

The elastic constants are of the right size for silicon; the dipole and polarizability are chosen, and a real tetragonal centre need not have the cubic $\alpha$ used here. The condition of no electronic overlap is also not met by a real vacancy in the smallest cells: even in a simple tight-binding model its gap level spreads by about 0.08~eV across the Brillouin zone of the 64-site cell and by 0.03~eV for 216 sites. This error does not follow a $1/V$ law, and neither correction removes it. The nonlinearity of the host is neglected here, although it changes the $1/V$ coefficient itself. With a rough third-order constant of magnitude 800~GPa and the largest eigenvalue of $S_2$ for diagonal dipoles, the anharmonic term has a scale of about 0.2~eV in the 64-atom cell, comparable with the norm of the polarizability error. This is a pessimistic scale, not a value. For the dipole chosen here $|P\cdot S_2P|$ is about a quarter of the eigenvalue bound, which already lowers the scale to 0.04~eV. An estimate with measured third-order constants of silicon and the geometric nonlinearity gives about $-0.02$~eV in $xx$, somewhat over a tenth of the polarizability error and of opposite sign. The term is quadratic in $P$, so it matters more for stronger or less polarizable defects, and the polarizability alone should not be assumed to give the whole coefficient. The two-cell formula removes the anharmonic $1/V$ term as well; the one-cell formula does not.

The $L^{-5}$ remainder can only be guessed. If it is transferred from the spring crystal by matching nearest-neighbour distances, the 64-atom cell lies between the spring cells $L=4$ and 5, where the remainder is 53\% and 31\% of the $1/V$ term, so it is some 40\%. For 216 atoms ($L\approx7$) it is some 14\%; the ratio approaches its $L^{-2}$ decay only in larger cells. The 64- and 216-atom values above extrapolate to $-5.999$ and $-3.000$~eV, but they were generated from (\ref{eq:result}) and contain no such remainder, so real data would extrapolate much less closely: in spring cells of matching size ($L=5$ and 7) the extrapolation still leaves a quarter of the error of the larger cell.

\section*{Table of computed values}
\begin{verbatim}
SPRING CRYSTAL (spacing 1, spring unit 1)
springs k1, k2: 1.00, 0.60; defect change -0.60
defect bond forces x,y,z: [1.  1.  1.6]
isolated P0 xx, zz: 2.227667, 3.699725
alpha11, alpha12: 1.43443, -0.03763
S11, S12: -0.72636, 0.25845
predicted V*(P_V-P0) xx, zz: -0.06252, -2.19657
L= 4 P_V xx,zz 2.216931 3.653491 V*(P_V-P0) -0.68711 -2.95892
L= 6 P_V xx,zz 2.226253 3.688296 V*(P_V-P0) -0.30549 -2.46863
L= 8 P_V xx,zz 2.227304 3.695180 V*(P_V-P0) -0.18614 -2.32679
L=12 P_V xx,zz 2.227602 3.698425 V*(P_V-P0) -0.11321 -2.24641
L=16 P_V xx,zz 2.227645 3.699182 V*(P_V-P0) -0.09015 -2.22288
decay power of the error, L=8 to 16: 3.073
decay power of the remainder, L=8 to 16: 5.214
largest size error with alpha=0: 3.6e-14
L=8 cell alpha11, alpha12: 1.43135, -0.03653
L=8 error norm raw: 4.57e-03
L=8 error norm, one-cell correction: 4.28e-04
L=6,8 two-cell extrapolation error norm: 7.45e-04
squared-stretch 1/V coefficient: direct 1.0139, formula 1.0112
two-cell slopes L=12,16 and L=20,24: 1.3425, 1.1325
SILICON-LIKE EXAMPLE
C11, C12, C44 (GPa): (166.0, 64.0, 80.0) ; a0 = 0.543 nm
P0 xx,yy,zz (eV): [-6. -6. -3.]
alpha11, alpha12 (eV): 60, 30
S11, S12 (nm^3/eV): -8.9416e-04, 3.3587e-04
S11+2*S12 (nm^3/eV): -2.2242e-04
isotropic estimate -1/(3 C11) (nm^3/eV): -3.2172e-04
1/V slope xx, zz (eV nm^3): 0.1704, 0.0597
same slope (Hartree bohr^3): 42.248, 14.794
rough |C111| (GPa): 800
bound on squared-strain 1/V coefficient (nm^6): 9.1834e-05
64 atoms: L=1.086 nm, V=1.281 nm^3
  P_V xx,zz (eV) -5.8699 -2.9539; error 0.1301 0.0461
  stress carrying the error xx,zz (MPa): -16.271 -5.762
  host anharmonicity scale (eV): 0.1790
  its ratio to error norm: 0.94
  L^-5 remainder / 1/V error: 0.280
216 atoms: L=1.629 nm, V=4.323 nm^3
  P_V xx,zz (eV) -5.9609 -2.9862; error 0.0391 0.0138
  stress carrying the error xx,zz (MPa): -1.451 -0.510
512 atoms: L=2.172 nm, V=10.247 nm^3
  P_V xx,zz (eV) -5.9834 -2.9942; error 0.0166 0.0058
  stress carrying the error xx,zz (MPa): -0.259 -0.091
1000 atoms: L=2.715 nm, V=20.013 nm^3
  P_V xx,zz (eV) -5.9915 -2.9970; error 0.0085 0.0030
  stress carrying the error xx,zz (MPa): -0.068 -0.024
64+216 extrapolation xx,zz (eV): -5.9991, -2.9998
\end{verbatim}
